# Anisotropy energy, in-sphere spin-orbit expectation values and Bruno's relation: verification in Python

```python
"""Second-order magnetic anisotropy from in-sphere spin-orbit coupling.

Result under test: with H = H0(n) + lam*V, V the in-sphere spin-orbit operator,
    E(n) - E0 = <V>/2                         (second order, lam = 1)
and, with spin flips dropped and no majority holes,
    E(n) - E0 = - sum_atoms xi/(4 q) * L(n)   (Bruno's relation).
n  : direction of the majority spin      xi : in-sphere radial spin-orbit integral
q  : in-sphere norm of the d function    L  : in-sphere <L.n> in units of hbar
Energies are in eV inside the program unless a name says otherwise.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.constants import physical_constants, fine_structure

HARTREE = physical_constants["Hartree energy in eV"][0]
SIGMA = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
ONE = np.eye(2)
X_AXIS, Z_AXIS = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])


def close(a, b, rel):
    return abs(a - b) <= rel * max(abs(a), abs(b))


# ---------- angular momentum in real d orbitals: xy, xz, yz, x2-y2, z2 ----------
m = np.arange(-2, 3)
raise_l = np.zeros((5, 5), complex)
for k in range(4):
    raise_l[k + 1, k] = np.sqrt(6 - m[k] * (m[k] + 1))
s = 1 / np.sqrt(2)
real_orbitals = np.array([[1j * s, 0, 0, 0, -1j * s],
                          [0, s, 0, -s, 0],
                          [0, 1j * s, 0, 1j * s, 0],
                          [s, 0, 0, 0, s],
                          [0, 0, 1, 0, 0]]).T
L_complex = [(raise_l + raise_l.conj().T) / 2,
             (raise_l - raise_l.conj().T) / 2j,
             np.diag(m).astype(complex)]
L = [real_orbitals.conj().T @ a @ real_orbitals for a in L_complex]
assert all(np.allclose(a.real, 0) and np.allclose(a, -a.T) for a in L)
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])


# ---------- tools: spatial index first, spin index second ----------
def dot(n, ops):
    return sum(c * o for c, o in zip(n, ops))


def spin_projector(n, sign):
    return (ONE + sign * dot(n, SIGMA)) / 2


def scalar_h(h, overlap, split, n):
    return np.kron(h, ONE) - split * np.kron(overlap, spin_projector(n, 1))


def soc(l_ops, xi):
    return xi * sum(np.kron(a, b) for a, b in zip(l_ops, SIGMA)) / 2


def conserving(v, n):
    size = v.shape[0] // 2
    out = 0
    for sign in (1, -1):
        p = np.kron(np.eye(size), spin_projector(n, sign))
        out = out + p @ v @ p
    return out


def occupied(h, s2, nel):
    e, c = eigh(h, s2)
    return e[:nel].sum(), c[:, :nel]


def expect(c, op):
    return np.einsum("io,ij,jo->", c.conj(), op, c).real


def curvature(h, s2, v, nel, lam=0.01):
    """Second-order energy from diagonalized total energies."""
    e0 = occupied(h, s2, nel)[0]
    ep = occupied(h + lam * v, s2, nel)[0]
    em = occupied(h - lam * v, s2, nel)[0]
    return (ep + em - 2 * e0) / (2 * lam**2)


def slope(h, s2, v, op, nel, lam=0.01):
    """First-order change of <op> from diagonalized states."""
    cp = occupied(h + lam * v, s2, nel)[1]
    cm = occupied(h - lam * v, s2, nel)[1]
    return (expect(cp, op) - expect(cm, op)) / (2 * lam)


def sum_over_states(h, s2, v, nel):
    e, c = eigh(h, s2)
    vuo = c[:, nel:].conj().T @ v @ c[:, :nel]
    return -np.sum(abs(vuo)**2 / (e[nel:, None] - e[None, :nel]))


# ---------- in-sphere radial integrals ----------
charge, radius = 14.0, 1.2


def radial_integrals(power, rmax):
    """Norm and spin-orbit integral (eV) inside rmax for u = r^power exp(-Z r/3)."""
    def u2(r):
        return r**(2 * power) * np.exp(-2 * charge * r / 3)

    def xi_r(r):
        return fine_structure**2 * charge / (2 * r**3)
    total = quad(u2, 0, 12)[0]
    norm = quad(u2, 0, rmax)[0] / total
    xi_int = quad(lambda r: u2(r) * xi_r(r), 0, rmax)[0] / total
    return norm, xi_int * HARTREE


q, xi = radial_integrals(3, radius)
xi_all = radial_integrals(3, 12.0)[1]
q_other, xi_other = radial_integrals(4, radius)


def dirac_energy(k, n=3):
    za = charge * fine_structure
    g = n - k + np.sqrt(k * k - za**2)
    return HARTREE / fine_structure**2 / np.sqrt(1 + (za / g)**2)


doublet = dirac_energy(3) - dirac_energy(2)
# agreement is limited by higher powers of (Z alpha)^2, about 0.01
assert close(doublet, 2.5 * xi_all, 5e-3)
assert abs(xi_other / q_other / (xi / q) - 1) > 0.1

# ---------- general test: two atoms, overlap matrix, projectors ----------
rng = np.random.default_rng(7)
nb = 14
orb = np.eye(nb) + 0.1 * rng.normal(size=(nb, nb))
inv = np.linalg.inv(orb)
lev = np.concatenate([np.linspace(-1.0, -0.7, 4), np.linspace(0.3, 1.5, nb - 4)])
S_pair = inv.T @ inv
h_pair = inv.T @ np.diag(lev) @ inv
S_pair2 = np.kron(S_pair, ONE)
xi_pair = [0.05, 0.09]
L_pair = []
for a in range(2):
    proj = rng.normal(size=(5, nb)) / np.sqrt(nb)
    L_pair.append([proj.T @ op @ proj for op in L])
V_pair = [soc(L_pair[a], xi_pair[a]) for a in range(2)]
V_tot = V_pair[0] + V_pair[1]
nel_pair = nb + 4
pair_e, pair_half, pair_cons, pair_bruno = [], [], [], []
for axis in (np.array([1, 2, 2]) / 3, np.array([2, -2, 1]) / 3):
    H = scalar_h(h_pair, S_pair, 4.0, axis)
    assert abs(expect(occupied(H, S_pair2, nel_pair)[1], V_tot)) < 1e-10
    pair_e.append(curvature(H, S_pair2, V_tot, nel_pair))
    pair_half.append(slope(H, S_pair2, V_tot, V_tot, nel_pair) / 2)
    assert close(pair_e[-1], sum_over_states(H, S_pair2, V_tot, nel_pair), 1e-4)
    Vc = conserving(V_tot, axis)
    pair_cons.append(curvature(H, S_pair2, Vc, nel_pair))
    Ln = [np.kron(dot(axis, L_pair[a]), ONE) for a in range(2)]
    mom = [slope(H, S_pair2, V_tot, Ln[a], nel_pair) for a in range(2)]
    pair_bruno.append(-sum(x * y for x, y in zip(xi_pair, mom)) / 4)
    assert close(pair_cons[-1], pair_bruno[-1], 1e-3)
    cross = slope(H, S_pair2, V_pair[1], Ln[0], nel_pair) / mom[0]
    assert abs(cross) > 1e-3
pair_mae = pair_e[0] - pair_e[1]
pair_mae_half = pair_half[0] - pair_half[1]
assert close(pair_mae, pair_mae_half, 1e-3)

# ---------- worked example: one d shell ----------
levels = np.array([0.0, 0.8, 0.8, 1.2, 1.5])
h_d, I5, I10 = np.diag(levels), np.eye(5), np.eye(10)
V = soc(L, xi)


def analyse(axis, split, nel):
    H = scalar_h(h_d, I5, split, axis)
    Vc = conserving(V, axis)
    Ln = q * dot(axis, L)
    r = {"E": curvature(H, I10, V, nel),
         "half": slope(H, I10, V, V, nel) / 2,
         "cons": curvature(H, I10, Vc, nel),
         "flip": curvature(H, I10, V - Vc, nel),
         "up": slope(H, I10, V, np.kron(Ln, spin_projector(axis, 1)), nel),
         "dn": slope(H, I10, V, np.kron(Ln, spin_projector(axis, -1)), nel)}
    r["L"] = r["up"] + r["dn"]
    r["bruno"] = -xi / (4 * q) * r["L"]
    assert close(r["E"], r["half"], 1e-3)
    assert close(r["E"], r["cons"] + r["flip"], 1e-3)
    assert close(r["cons"], xi / (4 * q) * (r["up"] - r["dn"]), 1e-3)
    flip_moment = slope(H, I10, V - Vc, np.kron(Ln, ONE), nel)
    assert abs(flip_moment) < 1e-6
    return r


split, nel = 3.0, 6
rz, rx = analyse(Z_AXIS, split, nel), analyse(X_AXIS, split, nel)
for r in (rz, rx):
    assert abs(r["up"]) < 1e-6
    assert close(r["cons"], r["bruno"], 1e-3)
lz2, lx2 = abs(L[2][3, 0])**2, abs(L[0][1, 0])**2
assert close(rz["cons"], -xi**2 / 4 * lz2 / (levels[3] - levels[0]), 1e-3)
assert close(rx["cons"], -xi**2 / 4 * lx2 / (levels[1] - levels[0]), 1e-3)
mae = {k: rx[k] - rz[k] for k in rz}


def full_strength(lam):
    """Anisotropy x minus z of the energy and of half the expectation value."""
    e, w = [], []
    for axis in (X_AXIS, Z_AXIS):
        H = scalar_h(h_d, I5, split, axis)
        energy, c = occupied(H + lam * V, I10, nel)
        e.append(energy)
        w.append(lam * expect(c, V) / 2)
    return e[0] - e[1], w[0] - w[1]


full_e, full_half = full_strength(1.0)
rest = [np.subtract(*full_strength(lam)) for lam in (0.04, 0.02)]
order_ratio = rest[0] / rest[1]
assert 6 < order_ratio < 18      # 8 for a third-order remainder, 16 for fourth


def flip_anisotropy(delta):
    val = []
    for axis in (X_AXIS, Z_AXIS):
        H = scalar_h(h_d, I5, delta, axis)
        val.append(sum_over_states(H, I10, V - conserving(V, axis), nel))
    return val[0] - val[1]


assert close(flip_anisotropy(split), mae["flip"], 1e-3)
trace_x = np.trace((L[0] @ L[0])[1:, 1:]).real
trace_z = np.trace((L[2] @ L[2])[1:, 1:]).real
limit = xi**2 / 4 * (trace_x - trace_z)
assert close(3000 * flip_anisotropy(3000.0), limit, 1e-2)

# ---------- majority hole ----------
hz, hx = analyse(Z_AXIS, 1.0, 5), analyse(X_AXIS, 1.0, 5)
hole = {k: hx[k] - hz[k] for k in hz}
assert hole["cons"] * hole["bruno"] < 0

# ---------- output ----------
meV = 1000
print(f"effective charge: {charge:.0f}; sphere radius: {radius:.1f} bohr")
print(f"in-sphere norm q: {q:.4f}")
print(f"spin-orbit integral, in sphere xi: {xi*meV:.3f} meV")
print(f"spin-orbit integral, all space: {xi_all*meV:.3f} meV")
print(f"fraction of it in the sphere: {xi/xi_all:.4f}")
print(f"ratio xi/q: {xi/q*meV:.3f} meV")
print(f"ratio xi/q for shape r*phi: {xi_other/q_other*meV:.3f} meV")
print(f"Dirac 3d doublet: {doublet*meV:.2f} meV")
print(f"5/2 of all-space integral: {2.5*xi_all*meV:.2f} meV")
print("minority levels xy,xz,yz,x2-y2,z2 (eV):", *levels)
print(f"exchange splitting: {split:.1f} eV; electrons: {nel}")
print(f"|<x2-y2|Lz|xy>|^2: {lz2:.3f}; |<xz|Lx|xy>|^2: {lx2:.3f} hbar^2")
for name, r in (("z", rz), ("x", rx)):
    print(f"n={name}: second-order energy {r['E']*meV:.4f} meV")
    print(f"n={name}: half of <V> {r['half']*meV:.4f} meV")
    print(f"n={name}: conserving part {r['cons']*meV:.4f} meV")
    print(f"n={name}: spin-flip part {r['flip']*meV:.4f} meV")
    print(f"n={name}: in-sphere orbital moment {r['L']:.5f} mu_B")
print("anisotropies are E(x) - E(z):")
print(f"second-order energy: {mae['E']*meV:.4f} meV")
print(f"half of <V>: {mae['half']*meV:.4f} meV")
print(f"conserving part: {mae['cons']*meV:.4f} meV")
print(f"Bruno's relation: {mae['bruno']*meV:.4f} meV")
print(f"spin-flip part: {mae['flip']*meV:.4f} meV")
print(f"full diagonalization, energy: {full_e*meV:.4f} meV")
print(f"full diagonalization, half <V>: {full_half*meV:.4f} meV")
print(f"remainder ratio on halving lambda: {order_ratio:.2f}")
for delta in (6.0, 12.0, 24.0):
    print(f"spin-flip part, splitting {delta:.0f} eV: "
          f"{flip_anisotropy(delta)*meV:.4f} meV")
print(f"large-splitting limit of splitting*flip: {limit*meV:.4f} meV eV")
print("majority hole: splitting 1 eV, 5 electrons")
for name, r in (("z", hz), ("x", hx)):
    print(f"n={name}: L majority {r['up']:.5f}, minority {r['dn']:.5f} hbar")
print(f"hole case, conserving part: {hole['cons']*meV:.4f} meV")
print(f"hole case, Bruno's relation: {hole['bruno']*meV:.4f} meV")
print(f"hole case, spin-flip part: {hole['flip']*meV:.4f} meV")
print(f"hole case, second-order energy: {hole['E']*meV:.4f} meV")
print(f"two atoms, energy anisotropy: {pair_mae*meV:.5f} meV")
print(f"two atoms, half <V> anisotropy: {pair_mae_half*meV:.5f} meV")
print(f"two atoms, conserving: {(pair_cons[0]-pair_cons[1])*meV:.5f} meV")
print(f"two atoms, Bruno sum: {(pair_bruno[0]-pair_bruno[1])*meV:.5f} meV")
print(f"share of atom-1 moment due to atom 2, axis 2: {cross:.4f}")
print("all good")
```

Printed output:

```
effective charge: 14; sphere radius: 1.2 bohr
in-sphere norm q: 0.9292
spin-orbit integral, in sphere xi: 68.434 meV
spin-orbit integral, all space: 68.724 meV
fraction of it in the sphere: 0.9958
ratio xi/q: 73.645 meV
ratio xi/q for shape r*phi: 30.215 meV
Dirac 3d doublet: 172.12 meV
5/2 of all-space integral: 171.81 meV
minority levels xy,xz,yz,x2-y2,z2 (eV): 0.0 0.8 0.8 1.2 1.5
exchange splitting: 3.0 eV; electrons: 6
|<x2-y2|Lz|xy>|^2: 4.000; |<xz|Lx|xy>|^2: 1.000 hbar^2
n=z: second-order energy -11.0609 meV
n=z: half of <V> -11.0609 meV
n=z: conserving part -3.9026 meV
n=z: spin-flip part -7.1583 meV
n=z: in-sphere orbital moment 0.21197 mu_B
n=x: second-order energy -6.9382 meV
n=x: half of <V> -6.9382 meV
n=x: conserving part -1.4635 meV
n=x: spin-flip part -5.4747 meV
n=x: in-sphere orbital moment 0.07949 mu_B
anisotropies are E(x) - E(z):
second-order energy: 4.1227 meV
half of <V>: 4.1227 meV
conserving part: 2.4391 meV
Bruno's relation: 2.4391 meV
spin-flip part: 1.6836 meV
full diagonalization, energy: 4.0684 meV
full diagonalization, half <V>: 4.0366 meV
remainder ratio on halving lambda: 8.07
spin-flip part, splitting 6 eV: 0.7104 meV
spin-flip part, splitting 12 eV: 0.3243 meV
spin-flip part, splitting 24 eV: 0.1543 meV
large-splitting limit of splitting*flip: 3.5124 meV eV
majority hole: splitting 1 eV, 5 electrons
n=z: L majority -0.00000, minority 0.21197 hbar
n=x: L majority -0.27253, minority 0.07949 hbar
hole case, conserving part: -2.5785 meV
hole case, Bruno's relation: 7.4568 meV
hole case, spin-flip part: 1.0338 meV
hole case, second-order energy: -1.5447 meV
two atoms, energy anisotropy: 1.07810 meV
two atoms, half <V> anisotropy: 1.07810 meV
two atoms, conserving: 0.30671 meV
two atoms, Bruno sum: 0.30670 meV
share of atom-1 moment due to atom 2, axis 2: -0.0678
all good
```
